# Eilenberger equation, normalization, and stable directions of the Riccati amplitudes: a numerical check

```python
# Gorkov -> Eilenberger -> Schopohl-Maki Riccati form.
# H=[[xi(p-qA),D],[D*,-xi(p+qA)]], G=(i w-H)^-1, g=(i/pi) int dxi G tau3, w~=w-i q v.A,
# K=[[w~,iD],[-iD*,-w~]].  Claims: hv g'+[K,g]=0, g^2=1 on open trajectories,
# g=[[1-ab,2ia],[-2ib,ab-1]]/(1+ab), hv a'=D-2w~a-D*a^2, hv b'=-D*+2w~b+D b^2;
# for Re w>0 a contracts along v, b against v: hv (ln rho)'=-2Re w(1+|a|^2)/(1-|a|^2),
# rho=|da|/(1-|a|^2).  Internal units: gap scale D0=1, hbar v=1, length xi0=hbar v/D0.
import numpy as np
import sympy as sp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, quad_vec
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu

I2 = np.eye(2); T3 = np.diag([1.0, -1.0])
OPT = dict(method="DOP853", rtol=1e-12, atol=1e-14, dense_output=True)
sech = lambda x: 1/np.cosh(x)
kmat = lambda w, D: np.array([[w, 1j*D], [-1j*np.conj(D), -w]])
gmat = lambda a, b: np.array([[1-a*b, 2j*a], [-2j*b, a*b-1]])/(1+a*b)
rhs_a = lambda D, wt: (lambda s, a: D(s)-2*wt(s)*a-np.conj(D(s))*a*a)
rhs_b = lambda D, wt: (lambda s, b: -np.conj(D(s))+2*wt(s)*b+D(s)*b*b)

# symbolic: the commutator equation forces the Riccati equations
a_, b_, w_, D_, C_, ap, bp = sp.symbols("a b w D C ap bp")
gs = sp.Matrix([[1-a_*b_, 2*sp.I*a_], [-2*sp.I*b_, a_*b_-1]])/(1+a_*b_)
Ks = sp.Matrix([[w_, sp.I*D_], [-sp.I*C_, -w_]])
eil = gs.diff(a_)*ap+gs.diff(b_)*bp+Ks*gs-gs*Ks
sol = sp.solve([eil[0, 1], eil[1, 0]], [ap, bp], dict=True)[0]
assert sp.simplify(sol[ap]-(D_-2*w_*a_-C_*a_**2)) == 0
assert sp.simplify(sol[bp]-(-C_+2*w_*b_+D_*b_**2)) == 0
assert sp.simplify(eil[0, 0].subs(sol)) == 0
assert (gs*gs-sp.eye(2)).applyfunc(sp.simplify) == sp.zeros(2, 2)

# bulk xi integral, bulk modes, ring
w0, D0 = 0.6, 0.8*np.exp(0.7j); Om0 = np.sqrt(w0**2+abs(D0)**2); K0 = kmat(w0, D0)
def sym_integrand(x):
    m = np.linalg.inv(1j*K0-x*I2)+np.linalg.inv(1j*K0+x*I2)
    return np.concatenate([m.real.ravel(), m.imag.ravel()])
v8 = quad_vec(sym_integrand, 0, np.inf, epsabs=1e-10)[0]
g_quad = 1j/np.pi*(v8[:4]+1j*v8[4:]).reshape(2, 2)
assert abs(g_quad-K0/Om0).max() < 1e-7
assert abs(g_quad-gmat(D0/(w0+Om0), np.conj(D0)/(w0+Om0))).max() < 1e-7
modes = np.sort(np.linalg.eigvals(-(np.kron(K0, I2)-np.kron(I2, K0.T))).real)
assert np.allclose(modes, [-2*Om0, 0, 0, 2*Om0], atol=1e-10)
Lr, chi0 = 2.0, 1.0
def g_ring(chi, n=4000):
    xi = (2*np.pi*np.arange(-n, n+1)+chi)/Lr
    return 2j/Lr*np.linalg.inv(1j*K0[None]-xi[:, None, None]*I2).sum(0)
lam = Om0*Lr; gr = g_ring(chi0)
gr_f = (I2+K0/Om0)/2/np.tanh((lam+1j*chi0)/2)-(I2-K0/Om0)/2/np.tanh((lam-1j*chi0)/2)
ring_dev = abs(gr@gr-I2).max()
g_av = np.mean([g_ring(c) for c in np.linspace(-np.pi, np.pi, 16, endpoint=False)], 0)
av_dev = abs(g_av-K0/Om0).max()
assert abs(gr-gr_f).max() < 5e-4 and ring_dev > 0.1 and av_dev < 5e-4  # sum tail ~1/n
print(f"bulk test: w={w0}, |D|={abs(D0):.1f}, Omega={Om0:.4f} (D0 units)")
print("bulk modes (1/xi0):", np.round(modes, 6)+0.0)
print(f"ring lambda={lam:.1f}, chi={chi0}: max|g^2-1|={ring_dev:.4f}")
print(f"ring, chi-averaged: max|g-K/Omega|={av_dev:.1e}")

# full Gorkov inversion on a chain, hopping t=1, gap eps*D(X), Peierls phase eps*A(X)/v
KF = 1.2; VF = 2*np.sin(KF); HALF = 14.0
def chain_g(eps, w, D, A, probes):
    xi = VF/eps; n0 = int(HALF*xi); n = 2*n0+2; j = np.arange(n)
    gap = eps*D((j-n0)/xi)+0j; th = eps/VF*A((j[:-1]+0.5-n0)/xi); mu = -2*np.cos(KF)
    e, h = 2*j, 2*j+1; ph = np.exp(1j*th); one = np.ones(n)
    rows = np.concatenate([e, h, e, h, e[1:], e[:-1], h[1:], h[:-1]])
    cols = np.concatenate([e, h, h, e, e[:-1], e[1:], h[:-1], h[1:]])
    vals = np.concatenate([(1j*w*eps+mu)*one, (1j*w*eps-mu)*one, -gap, -gap.conj(),
                           ph, ph.conj(), -ph.conj(), -ph])
    lu = splu(coo_matrix((vals, (rows, cols)), shape=(2*n, 2*n)).tocsc())
    out = []
    for X in probes:
        m = n0+int(round(X*xi)); r = np.zeros((2*n, 4), complex)
        r[2*m:2*m+4] = np.eye(4); G = lu.solve(r)[2*m:2*m+4]
        P = np.diag([np.exp(-0.5j*th[m]), np.exp(0.5j*th[m])])
        S = 0.5j*VF*(G[:2, :2]+G[2:, 2:])@T3
        Df = VF/np.sin(KF)*(P@G[2:, :2]@T3@P-P.conj()@G[:2, 2:]@T3@P.conj())
        out.append(((m+0.5-n0)/xi, S+Df/2, S-Df/2))
    return out
def riccati_g(w, D, A, sg):
    Ds = lambda s: D(sg*s)+0j; wt = lambda s: w-1j*sg*A(sg*s)
    dl, dr = Ds(-HALF), Ds(HALF)
    al = dl/(w+np.sqrt(w*w+abs(dl)**2)); br = np.conj(dr)/(w+np.sqrt(w*w+abs(dr)**2))
    if w > 0:
        ya = solve_ivp(rhs_a(Ds, wt), [-HALF, HALF], [al], **OPT)
        yb = solve_ivp(rhs_b(Ds, wt), [HALF, -HALF], [br], **OPT)
        res = lambda X: gmat(ya.sol(sg*X)[0], yb.sol(sg*X)[0])
    else:  # bounded charts alpha=1/a along v, beta=1/b against v
        ya = solve_ivp(lambda s, y: np.conj(Ds(s))+2*wt(s)*y-Ds(s)*y*y, [-HALF, HALF], [1/al], **OPT)
        yb = solve_ivp(lambda s, y: -Ds(s)-2*wt(s)*y+np.conj(Ds(s))*y*y, [HALF, -HALF], [1/br], **OPT)
        res = lambda X: -gmat(-yb.sol(sg*X)[0], -ya.sol(sg*X)[0])
    assert abs(ya.y).max() < 1 and abs(yb.y).max() < 1
    return res
Dg = lambda x: (1-0.6*sech(x))*np.exp(1.2j*np.tanh(x))
Ag = lambda x: 0.8*sech(x)
probes = [-2, -1, -0.4, 0, 0.5, 1, 2]
def mismatch(data, w, A):
    gp, gm = riccati_g(w, Dg, A, 1), riccati_g(w, Dg, A, -1)
    return max(max(abs(p-gp(X)).max(), abs(m-gm(X)).max()) for X, p, m in data)
print(f"chain: kF a={KF}, hbar v={VF:.4f} t a, w=0.5 D0")
errs = []
for eps in (0.02, 0.01, 0.005):
    data = chain_g(eps, 0.5, Dg, Ag, probes); errs.append(mismatch(data, 0.5, Ag))
    nrm = max(max(abs(p@p-I2).max(), abs(m@m-I2).max()) for X, p, m in data)
    assert errs[-1] < 2*eps and nrm < 6*eps
    print(f"D0/t={eps}: max|g_chain-g_Ricc|={errs[-1]:.2e}, max|g^2-1|={nrm:.2e}")
for r in (errs[0]/errs[1], errs[1]/errs[2]):
    assert 1.7 < r < 2.3
print(f"error ratios on halving D0/t: {errs[0]/errs[1]:.3f}, {errs[1]/errs[2]:.3f}")
flip = mismatch(data, 0.5, lambda x: -Ag(x)); assert flip > 0.1
err_neg = mismatch(chain_g(0.005, -0.5, Dg, Ag, probes), -0.5, Ag); assert err_neg < 0.01
print(f"control, sign of A reversed: mismatch={flip:.3f}")
print(f"w=-0.5 D0, D0/t=0.005: mismatch={err_neg:.2e}")

# contraction: exact rate by finite differences, bound for finite distances
hyp = lambda x, y: np.arctanh(abs((x-y)/(1-np.conj(x)*y)))
for w in (0.5+0j, 0.05-0.3j, 0.05-1.3j):
    wt = lambda s, w=w: w-1j*Ag(s)
    for name, rhs, sg in (("a", rhs_a, 1), ("b", rhs_b, -1)):
        y = solve_ivp(rhs(Dg, wt), [-2*sg, 2*sg], [0.3+0.2j, 0.3+0.2j+1e-5], **OPT)
        lr = np.log(hyp(*y.y[:, -1])/hyp(*y.y[:, 0]))
        fr = lambda s: -2*w.real*(1+abs(y.sol(s)[0])**2)/(1-abs(y.sol(s)[0])**2)
        lf = quad(fr, -2, 2, limit=200)[0]
        assert abs(lr-lf) < 2e-4*(1+abs(lf))
        z = solve_ivp(rhs(Dg, wt), [-4*sg, 4*sg], [0.95*np.exp(1j), -0.9+0j], **OPT)
        assert abs(z.y).max() < 1
        bound = hyp(*z.y[:, 0])*np.exp(-2*w.real*abs(z.t-z.t[0]))
        assert np.all(hyp(z.y[0], z.y[1]) <= bound*(1+1e-8)+1e-10)
        print(f"w={w.real}{w.imag:+.1f}i, {name}: ln rho change={lr:.4f}, "
              f"formula={lf:.4f}, bound={-8*w.real:.2f}")

# worked example: tanh kink
gap_meV, vF, T = 1.0, 1.0e5, 0.5
xi_nm = sc.hbar*vF/(gap_meV*1e-3*sc.e)*1e9
w = np.pi*sc.k*T/(gap_meV*1e-3*sc.e); Om = np.sqrt(1+w*w)
g_ex = lambda x: (w+sech(x)**2/(2*w))/Om
a_ex = lambda x: (np.tanh(x)-sech(x)**2/(2*w))/Om/(1+g_ex(x))
b_ex = lambda x: (np.tanh(x)+sech(x)**2/(2*w))/Om/(1+g_ex(x))
fa, fb = rhs_a(np.tanh, lambda s: w), rhs_b(np.tanh, lambda s: w)
ab = 1/(w+Om)
ya = solve_ivp(fa, [-HALF, HALF], [-ab], **OPT); yb = solve_ivp(fb, [HALF, -HALF], [ab], **OPT)
xs = np.linspace(-6, 6, 49); an, bn = ya.sol(xs)[0], yb.sol(xs)[0]
assert abs(an-a_ex(xs)).max() < 1e-9 and abs(bn-b_ex(xs)).max() < 1e-9
assert abs((1-an*bn)/(1+an*bn)-g_ex(xs)).max() < 1e-8
a0, b0 = ya.sol(0)[0], yb.sol(0)[0]
assert abs(a0+ab**2) < 1e-9 and abs(b0-ab**2) < 1e-9
Xc, gp, gm = chain_g(0.005, w, np.tanh, lambda x: 0*x, [0])[0]
assert abs(gp-gmat(a_ex(Xc), b_ex(Xc))).max() < 0.08  # first order in D0/t, |g|~4
assert abs(gm-gmat(b_ex(Xc), a_ex(Xc))).max() < 0.08
rate = lambda x: w+np.tanh(x)*a_ex(x)
x1, x2 = brentq(rate, 0, 0.6), brentq(rate, 0.6, 3)
y = solve_ivp(fa, [x1, x2], [a_ex(x1), a_ex(x1)+1e-6], **OPT)
grow = (y.y[1, -1]-y.y[0, -1])/(y.y[1, 0]-y.y[0, 0]); shrink = hyp(*y.y[:, -1])/hyp(*y.y[:, 0])
assert abs(grow-np.exp(-2*quad(rate, x1, x2)[0])) < 1e-4
assert grow > 1.05 and shrink < np.exp(-2*w*(x2-x1))
s0 = 6.0; a_mem = solve_ivp(fa, [-s0, 0], [0.0], **OPT).y[0, -1]
mem = hyp(a_mem, a_ex(0.0)); mem_b = hyp(0.0, a_ex(-s0))*np.exp(-2*w*s0); assert mem < mem_b
seed = 1e-4
a_bad = solve_ivp(fa, [HALF, 0], [a_ex(HALF)-seed], **OPT).y[0, -1]
b_bad = solve_ivp(fb, [-HALF, 0], [b_ex(-HALF)+seed], **OPT).y[0, -1]
assert abs(a_bad+1/b0) < 1e-4 and abs(b_bad+1/a0) < 1e-4
dl = 1e-6; blow = lambda s, y: y[0]-1e6; blow.terminal = True
yp = solve_ivp(rhs_a(lambda s: 1.0, lambda s: w), [0, -30], [ab+dl], events=blow, **OPT)
pole = -yp.t_events[0][0]; pole_f = np.log(1+2*Om/dl)/(2*Om); assert abs(pole-pole_f) < 1e-4
print(f"example: D0={gap_meV} meV, v={vF:.1e} m/s, T={T} K")
print(f"xi0=hbar v/D0={xi_nm:.2f} nm")
print(f"w=pi kB T={w*gap_meV:.5f} meV, Omega={Om*gap_meV:.5f} meV")
print(f"bulk |a|=|b|={ab:.5f}, bulk g={w/Om:.5f}")
print(f"bulk healing length hv/2Omega={xi_nm/(2*Om):.2f} nm")
print(f"guaranteed length hv/2w={xi_nm/(2*w):.2f} nm")
print(f"a(0)={a0:.5f}, b(0)={b0:.5f}")
print(f"g(0)={(1-a0*b0)/(1+a0*b0):.5f}, f(0)={2*a0/(1+a0*b0):.5f}, f+(0)={2*b0/(1+a0*b0):.5f}")
print(f"chain D0/t=0.005 at s={Xc:.5f} xi0: Re g11={gp[0,0].real:.4f}, closed form={g_ex(Xc):.4f}")
print(f"|da| grows for s from {x1*xi_nm:.2f} nm to {x2*xi_nm:.2f} nm")
print(f"  window in xi0: {x1:.4f} to {x2:.4f}; a={a_ex(x1):.5f} to {a_ex(x2):.5f}")
print(f"  |da| factor={grow:.4f}, rho factor={shrink:.4f}, bound={np.exp(-2*w*(x2-x1)):.4f}")
print(f"start a=0 at s=-{s0*xi_nm:.1f} nm: |error a(0)|={abs(a_mem-a_ex(0.0)):.2e}")
print(f"  hyperbolic distance at 0={mem:.2e}, bound={mem_b:.2e}")
print(f"wrong direction from |s|={HALF*xi_nm:.1f} nm, seed {seed:.0e}:")
print(f"  a(0)={a_bad:.5f} vs -1/b(0)={-1/b0:.5f}")
print(f"  b(0)={b_bad:.5f} vs -1/a(0)={-1/a0:.5f}")
print(f"bulk, a backward, seed {dl:.0e}: pole after {pole*xi_nm:.2f} nm")
print(f"  formula: {pole_f:.4f} xi0 = {pole_f*xi_nm:.2f} nm")
print("all assertions hold")
```

Output:

```
bulk test: w=0.6, |D|=0.8, Omega=1.0000 (D0 units)
bulk modes (1/xi0): [-2.  0.  0.  2.]
ring lambda=2.0, chi=1.0: max|g^2-1|=0.4704
ring, chi-averaged: max|g-K/Omega|=4.1e-05
chain: kF a=1.2, hbar v=1.8641 t a, w=0.5 D0
D0/t=0.02: max|g_chain-g_Ricc|=4.13e-03, max|g^2-1|=7.52e-03
D0/t=0.01: max|g_chain-g_Ricc|=2.07e-03, max|g^2-1|=3.76e-03
D0/t=0.005: max|g_chain-g_Ricc|=1.03e-03, max|g^2-1|=1.88e-03
error ratios on halving D0/t: 2.001, 2.001
control, sign of A reversed: mismatch=1.116
w=-0.5 D0, D0/t=0.005: mismatch=1.03e-03
w=0.5+0.0i, a: ln rho change=-5.4743, formula=-5.4743, bound=-4.00
w=0.5+0.0i, b: ln rho change=-5.4743, formula=-5.4743, bound=-4.00
w=0.05-0.3i, a: ln rho change=-0.9575, formula=-0.9575, bound=-0.40
w=0.05-0.3i, b: ln rho change=-0.9575, formula=-0.9575, bound=-0.40
w=0.05-1.3i, a: ln rho change=-0.4403, formula=-0.4403, bound=-0.40
w=0.05-1.3i, b: ln rho change=-0.4403, formula=-0.4403, bound=-0.40
example: D0=1.0 meV, v=1.0e+05 m/s, T=0.5 K
xi0=hbar v/D0=65.82 nm
w=pi kB T=0.13536 meV, Omega=1.00912 meV
bulk |a|=|b|=0.87376, bulk g=0.13414
bulk healing length hv/2Omega=32.61 nm
guaranteed length hv/2w=243.13 nm
a(0)=-0.76345, b(0)=0.76345
g(0)=3.79459, f(0)=-3.66045, f+(0)=3.66045
chain D0/t=0.005 at s=0.00134 xi0: Re g11=3.7946, closed form=3.7946
|da| grows for s from 12.58 nm to 76.19 nm
  window in xi0: 0.1912 to 1.1576; a=-0.71670 to -0.16502
  |da| factor=1.2353, rho factor=0.6176, bound=0.7698
start a=0 at s=-394.9 nm: |error a(0)|=2.98e-05
  hyperbolic distance at 0=7.14e-05, bound=2.66e-01
wrong direction from |s|=921.5 nm, seed 1e-04:
  a(0)=-1.30984 vs -1/b(0)=-1.30984
  b(0)=1.30984 vs -1/a(0)=1.30984
bulk, a backward, seed 1e-06: pole after 473.47 nm
  formula: 7.1933 xi0 = 473.47 nm
all assertions hold
```
